# How Hydrogen Raises Magnesium Uptake in GaN Yet Permits p-Type Conduction

A GaN film grown from the vapour with magnesium and hydrogen present can contain more than \(10^{19}\) Mg atoms per cm³ and still be nearly insulating. Heating it in a gas poor in hydrogen makes it p-type. Hydrogen thus seems to act twice in opposite directions: it helps the acceptors enter and it stops them from working. Both effects come from one fact, that interstitial hydrogen is a donor, H⁺. The outcome changes because hydrogen can leave at a temperature where magnesium cannot.

## The model and its Fermi level

During growth the crystal is taken to be in equilibrium with reservoirs that fix the temperature \(T\) and the chemical potentials of Mg, Ga and N. These are the same with and without hydrogen. The charged species are Mg⁻ (Mg on a Ga site), H⁺, the nitrogen vacancy as V⁺ and V³⁺, holes and electrons. Defects are dilute and carriers follow Boltzmann statistics. H⁻ is left out because the Fermi level stays in the lower part of the gap.

Let species \(i\) have density \(c_i\), charge \(q_i\) in units of \(e\), \(N_i\) available states per volume, and energy \(g_i\) with the reservoir terms included. The free energy per volume is

\[
f=\sum_i c_i\left[g_i+kT\left(\ln\frac{c_i}{N_i}-1\right)\right],\qquad \sum_i q_ic_i=0 .
\]

Add \(E_F\sum_i q_ic_i\), with \(E_F\) a Lagrange multiplier, and set the derivative with respect to \(c_i\) to zero. The derivative of \(c_i(\ln c_i-1)\) is \(\ln c_i\), so

\[
g_i+kT\ln\frac{c_i}{N_i}+q_iE_F=0
\quad\Rightarrow\quad
c_i=w_i\,x^{-q_i},
\]
\[
w_i=N_ie^{-g_i/kT},\qquad x=e^{E_F/kT}.
\]

For holes, with energies measured from the valence-band edge, \(g=0\) and \(c=N_ve^{-E_F/kT}\). The multiplier is therefore the Fermi level. The weight \(w_i\) is the value this dilute formula gives at \(E_F=0\). It need not be an attainable density: for V³⁺ it exceeds the number of sites, although the actual density at the solved \(E_F\) is small.

A negative ion has formation energy \(g-E_F\) and a positive one \(g+qE_F\). Raising \(E_F\) favours Mg⁻ and penalizes every donor.

Equating positive and negative charge gives

\[
\frac{w_h+w_H+w_{V1}}{x}+\frac{3w_{V3}}{x^3}=(w_{Mg}+w_e)\,x .
\]

Multiply by \(x^3\) and set \(y=x^2\), \(A=w_{Mg}+w_e\), \(S=w_h+w_H+w_{V1}\):

\[
Ay^2-Sy-3w_{V3}=0,\qquad
y=\frac{S+\sqrt{S^2+12Aw_{V3}}}{2A}.
\]

The other root is negative and is discarded because \(y=x^2>0\). Differentiating the quadratic at fixed \(A\) and \(w_{V3}\) gives \((2Ay-S)\,dy=y\,dS\). Since \(2Ay-S\) equals the positive square root, \(y\) rises whenever \(S\) rises. Hydrogen adds \(w_H\) to \(S\), so it raises \(E_F\) and the density of Mg⁻.

## Contribution 1: compensation by hydrogen

Hydrogen comes from H₂ gas, so \(\mu_H=\mu_{H_2}/2\). For an ideal gas at pressure \(P\), with thermal wavelength \(\Lambda\),

\[
\mu_H=-\frac{kT}{2}\ln\left(\frac{kT}{P\Lambda^3}z_{rot}z_{vib}\right),\qquad
w_H=4N e^{-(E_H-\mu_H)/kT}.
\]

Here \(E_H\) is the energy of H⁺ at \(E_F=0\) relative to half an H₂ molecule in its ground state. \(N\) is the density of Ga sites, and the model allows four hydrogen positions per site. Nuclear-spin factors cancel between gas and crystal and are omitted from both. Because \(\mu_H\) contains \(\tfrac12kT\ln P\), \(w_H\propto P^{1/2}\).

The example uses 1300 K, where \(kT=0.1120\) eV, and 760 Torr of H₂. The energies at \(E_F=0\) are round model values in the regime of GaN, not the result of a first-principles calculation: 1.55 eV for Mg⁻, −0.70 eV for H⁺, 0.80 eV for V⁺ and −0.20 eV for V³⁺. With \(N=4.4\times10^{22}\) cm⁻³ and \(\mu_H=-0.972\) eV,

\[
w_H=4(4.4\times10^{22})\,e^{-0.272/0.1120}\approx1.6\times10^{22}\ \text{cm}^{-3}.
\]

This \(\mu_H\) treats H₂ as a rigid rotor and harmonic oscillator; tabulated thermochemical data put it about 0.003 eV lower, which reduces the gains below by about 1%. The other important weights are \(w_h=4.16\times10^{20}\) and \(w_{Mg}=4.31\times10^{16}\) cm⁻³. Electrons are negligible.

To isolate hydrogen, first remove the vacancies. Then \(y=S/A\), and \([\mathrm{Mg}^-]=w_{Mg}\sqrt y\) grows on adding hydrogen by

\[
G=\sqrt{\frac{w_h+w_H}{w_h}}=\sqrt{1+\frac{w_H}{w_h}}=6.20 .
\]

The square root arises because each extra Mg⁻ needs a positive partner, and the rise in \(E_F\) that favours Mg⁻ makes that partner more costly. Solving neutrality with Fermi–Dirac holes instead of Boltzmann holes, for the same weights, gives 6.215 against 6.204.

The vacancies must now be restored. Without hydrogen they already supply some positive charge, which raises the starting Fermi level and leaves less for hydrogen to gain:

- Without hydrogen, \(E_F=0.526\) eV and \([\mathrm{Mg}^-]=4.7\times10^{18}\) cm⁻³. The balancing charge is \(3.8\times10^{18}\) from holes and \(0.9\times10^{18}\) from vacancies.
- With hydrogen, \(E_F=0.718\) eV and \([\mathrm{Mg}^-]=2.63\times10^{19}\) cm⁻³. H⁺ supplies \(2.56\times10^{19}\), about 97% of the balancing charge.

The Fermi level rises by 0.192 eV, and Mg⁻ increases by \(e^{0.192/0.1120}\approx5.6\).

The pressure dependence follows from \([\mathrm{Mg}^-]\propto y^{1/2}\), \(w_H\propto P^{1/2}\) and the derivative found above:

\[
\frac{d\ln[\mathrm{Mg}^-]}{d\ln P}
=\frac12\cdot\frac12\,\frac{d\ln y}{d\ln w_H}
=\frac{w_H}{4(2Ay-S)} .
\]

When H⁺ dominates, \(Ay\approx S\approx w_H\) and the exponent tends to 1/4. Here it is 0.243.

In the opposite limit triply charged vacancies dominate, \(S\ll\sqrt{12Aw_{V3}}\), and \(y\approx\sqrt{3w_{V3}/A}\) hardly depends on hydrogen. The crossover scale in this example is \(\sqrt{12Aw_{V3}}\approx3.7\times10^{20}\) cm⁻³. The hydrogen weight is about forty times larger, so the film is far from that limit.

## Contribution 2: neutral magnesium and Mg–H pairs

The total Mg content also includes neutral species. An acceptor level at \(E_A=0.20\) eV with fourfold degeneracy gives

\[
[\mathrm{Mg}^0]=4[\mathrm{Mg}^-]e^{(E_A-E_F)/kT}=4w_{Mg}e^{E_A/kT}.
\]

The factor \(x\) in Mg⁻ cancels \(e^{-E_F/kT}\), so this density is \(1.03\times10^{18}\) cm⁻³ in both cases.

A proton bound to Mg⁻ has four positions and a binding energy \(E_b=0.70\) eV. The pair density is \(4N\exp[-(E_{Mg}+E_H-\mu_H-E_b)/kT]\), or

\[
[\mathrm{MgH}]=\frac{w_{Mg}w_H}{N}e^{E_b/kT}
=\frac{[\mathrm{Mg}^-][\mathrm H^+]}{N}e^{E_b/kT}.
\]

The pair is neutral, so it does not depend on \(E_F\). Hydrogen nevertheless adds \(7.9\times10^{18}\) cm⁻³ of Mg this way, which is an uptake channel separate from Fermi-level control.

The total rises from \(5.75\times10^{18}\) to \(3.52\times10^{19}\) cm⁻³, a factor of 6.1. With the Fermi-level shift but no pairs the factor would be 4.8; with pairs but no shift it would be 2.4. The excesses over one add, \(3.8+1.4\approx5.1\) within rounding, because the total is a sum of densities. The Fermi-level mechanism supplies nearly three quarters of the increase.

## Contribution 3: fewer native donors

Since \([\mathrm V^+]\propto x^{-1}\) and \([\mathrm V^{3+}]\propto x^{-3}\), the same Fermi-level rise multiplies them by

\[
e^{-0.192/0.1120}\approx0.18,\qquad e^{-3(0.192)/0.1120}\approx0.006 .
\]

Hydrogen displaces the native donors as well as compensating Mg. This matters later because vacancies, unlike hydrogen, are assumed to remain during the anneal.

They will also become more harmful. The charge-state ratio is

\[
\frac{[\mathrm V^+]}{[\mathrm V^{3+}]}
=\frac{w_{V1}}{w_{V3}}x^2
=\exp\left[\frac{2(E_F-0.50\ \mathrm{eV})}{kT}\right].
\]

In p-type material at 300 K, with \(E_F\) well below 0.50 eV, nearly every vacancy is V³⁺ and cancels three acceptors. The frozen donor charge is therefore \(N_D=3[\mathrm V]_{tot}\). It is \(1.55\times10^{18}\) cm⁻³ for growth without hydrogen and \(1.75\times10^{17}\) cm⁻³ for growth with it.

## Why the cooled film is insulating

Below the growth temperature Mg and vacancies are held fixed, while hydrogen continues to exchange with 760 Torr of H₂ down to an assumed 900 K. More hydrogen enters and pairs, until the ratio of total hydrogen to Mg is 0.998. That hydrogen is then fixed and the film is cooled to 300 K.

The result is \(E_F=0.52\) eV and only \(8\times10^{10}\) holes per cm³. The Fermi level lies near the vacancy transition for a definite reason. The unpaired acceptors number about \(0.0022(3.52\times10^{19})\approx8\times10^{16}\) cm⁻³. The \(5.8\times10^{16}\) vacancies per cm³ supply too little charge if all are V⁺ and too much if all are V³⁺. Both charge states must coexist, which places \(E_F\) close to 0.50 eV. This relies on hydrogen exchanging with the gas down to about 1000 K or below. If it were fixed at 1100 K instead, the unpaired acceptors would outnumber the vacancies by about six to one, and the cooled film would be weakly p-type, with about \(5\times10^{15}\) holes per cm³.

## Contribution 4: removal of hydrogen

At the annealing temperature Mg is conserved instead of being in equilibrium with its source:

\[
[\mathrm{Mg}]_{tot}=[\mathrm{Mg}^-]\left[1+4e^{(E_A-E_F)/kT}+\frac{[\mathrm H^+]}{N}e^{E_b/kT}\right].
\]

This is solved with neutrality and with \([\mathrm H^+]=w_H(T,P)/x\). Lowering \(P\) lowers \(\mu_H\), which drains free protons and pairs together. At 1000 K heat alone is insufficient: in 760 Torr of H₂ the equilibrium hydrogen-to-Mg ratio is still 0.996. At \(10^{-6}\) Torr it is 0.014.

On cooling, the remaining hydrogen pairs almost completely. Let \(N_A\) be the density of unpaired Mg. Neutrality gives \([\mathrm{Mg}^-]=p+N_D\), and hence \([\mathrm{Mg}^0]=N_A-N_D-p\). Combining the ratio \([\mathrm{Mg}^0]/[\mathrm{Mg}^-]\) with \(p=N_ve^{-E_F/kT}\) eliminates \(E_F\):

\[
\frac{p(p+N_D)}{N_A-N_D-p}=K,\qquad K=\frac{N_v}{4}e^{-E_A/kT}.
\]

At 300 K, \(K=5.03\times10^{15}\) cm⁻³. With \(N_A=3.47\times10^{19}\) and \(N_D=1.75\times10^{17}\) cm⁻³, the positive root is \(p=3.4\times10^{17}\) cm⁻³. About 1% of the Mg supplies a hole; most of the rest is neutral because the acceptor level is deep compared with \(kT\).

The dependence on residual hydrogen is gentle at first. After annealing at \(10^{-3}\) Torr, 31% of the Mg is still matched by hydrogen, yet \(p=2.7\times10^{17}\) cm⁻³. When \(N_D\ll p\ll N_A\), the equation gives \(p\approx\sqrt{KN_A}\), so losing acceptors costs only a square root. Here \(p\) is only about twice \(N_D\), and the fall is somewhat steeper: losing 30% of the unpaired Mg lowers \(p\) by 20%, where the square root alone would give 16%. At 1 Torr the ratio is 0.93 and \(p\) falls to \(5\times10^{16}\) cm⁻³.

## Weighing the contributions to the holes

Growth without hydrogen also gives p-type material in this model, with \(p=1.3\times10^{16}\) cm⁻³ at 300 K. Hydrogen is helpful here, not indispensable. Growth with hydrogen followed by annealing gives 25 times more holes.

The hole equation separates the two causes. Keeping the hydrogen-free acceptor density, \(5.75\times10^{18}\), but using the smaller \(N_D=1.75\times10^{17}\) cm⁻³ gives \(p\approx1.0\times10^{17}\) cm⁻³. Keeping the larger \(N_D=1.55\times10^{18}\) but using \(N_A=3.47\times10^{19}\) cm⁻³ also gives about \(1.0\times10^{17}\) cm⁻³. In this example, extra Mg and fewer vacancies are equally valuable.

Removability can be isolated by replacing hydrogen with an imaginary donor that has the same density at growth but neither pairs nor leaves. It produces the same Mg⁻. Using growth neutrality, and neglecting electrons, the net acceptor density left at 300 K is

\[
[\mathrm{Mg}^-]+[\mathrm{Mg}^0]-[\mathrm D^+]-3[\mathrm V]_{tot}
=[h]+[\mathrm{Mg}^0]-2[\mathrm V^+],
\]

with the right-hand densities taken at growth. The last term appears because each V⁺ becomes V³⁺. Numerically this is \((0.68+1.03-0.11)\times10^{18}=1.6\times10^{18}\) cm⁻³. Against \(2.6\times10^{19}\) fixed donors, the hole density is only \(3\times10^{14}\) cm⁻³, about a thousandth of the annealed value. Raising \(E_F\) during growth is useful because the donor that raises it can later be removed.

## Why hydrogen leaves and magnesium stays

If pairing is fast, only the unbound fraction of hydrogen diffuses. The time to cross a thickness \(L\) is then roughly

\[
t\sim\frac{L^2}{D_H}\left(1+\frac{[\mathrm{Mg}^-]}{N}e^{E_b/kT}\right).
\]

For 500 nm, an assumed prefactor of \(10^{-3}\) cm²/s and a barrier of 0.7 eV, this is 0.02 s at 1000 K and \(10^{12}\) s at 300 K. These times omit any surface barrier to forming and releasing H₂, so they do not predict an annealing schedule. With the same prefactor and an assumed 3 eV barrier, Mg or a vacancy moves about 0.3 nm in 1200 s at 1000 K.

The annealed film is consequently metastable. It holds more Mg than hydrogen-free growth would admit, and its lower Fermi level makes new vacancies cheaper. An anneal hot or long enough to create vacancies or move Mg would undo the benefit.

## The model beside real GaN

Vapour growth near 1300 K, Mg contents of order \(10^{19}\) cm⁻³, activation near 1000 K and room-temperature hole densities of a few \(10^{17}\) cm⁻³ are roughly typical of Mg-doped GaN. The model's \(3.5\times10^{19}\) cm⁻³ is at the high end, where real films can develop extra compensation and Mg-rich defects that are absent here. The uptake gain rests on the assumption that hydrogen leaves the other chemical potentials unchanged. If all arriving Mg is incorporated anyway, the uptake gain falls from 6.1 to 1, although hydrogen still reduces the number of vacancies. In growth from ammonia, hydrogen can also lower the nitrogen chemical potential. With Ga set by equilibrium with GaN, this makes Mg on a Ga site costlier and nitrogen vacancies cheaper: a lowering of 0.2 eV would cut the total Mg gain to about 2. If ammonia, hydrogen and the crystal were in full equilibrium at fixed ammonia pressure, Mg⁻ would even fall as the hydrogen pressure rose. Both statements hold the Mg chemical potential fixed. If Mg is instead at its solubility limit set by Mg₃N₂, its chemical potential rises as that of nitrogen falls: the 0.2 eV lowering then leaves a gain of about 4, and at fixed ammonia pressure Mg⁻ is nearly independent of the hydrogen pressure. A surface that fixes its own Fermi level during growth would also weaken the mechanism.

The uptake gain is sensitive to the hydrogen energy. Lowering or raising \(E_H\) by 0.2 eV changes the total Mg gain to 19 or 2.4. Two hydrogen vibrations of an assumed 0.08 eV would act like a lowering of 0.15 eV.

An estimate of ionic screening raises Mg⁻ to \(8.4\times10^{18}\) without hydrogen and \(4.1\times10^{19}\) cm⁻³ with it, so the gain in Mg⁻ changes less than the densities do, from 5.6 to 4.9. This estimate is rough, because with hydrogen the screening length of about 0.9 nm is shorter than the Bjerrum length of 1.35 nm. Taking the closest approach of ions anywhere from 0.3 to 1.35 nm moves the gain between about 4 and 5 and the densities by tens of per cent. Vacancy–Mg pairs with an assumed 0.7 eV binding would reduce the final hole density to about \(2.8\times10^{17}\) cm⁻³; each pair brings its own Mg and so acts as a double donor in p-type material. Interaction with ionized neighbours could lower the acceptor level by about 0.02 eV in the annealed film and raise its \(p\) by a factor of about 1.6. The hydrogen-free film holds more ionized centres and is more compensated, so its level drops by about 0.03 eV and its \(p\) rises about threefold; the advantage of 25 would shrink to about 14. These changes affect the size of the benefit but not its direction.

## Computed values

```
Inputs: sites 4.4e+22 cm^-3; masses h 1.5, e 0.2; eps 9.5
Energies at EF=0: Mg- 1.55, H+ -0.7, V+ 0.8, V3+ -0.2 eV
Acceptor level 0.2 eV; Mg-H binding 0.7 eV
Growth 1300 K, H2 760 Torr; kT 0.1120 eV
Gap at growth 2.80 eV; at 300 K 3.40 eV
mu_H at growth -0.972 eV
Weights at growth (cm^-3): Mg 4.31e+16, e 2.83e+08, h 4.16e+20, H 1.56e+22, V1 3.48e+19, V3 2.62e+23
Growth without H: EF 0.526 eV; Mg- 4.72e+18 cm^-3
  holes 3.80e+18, H+ 0.00e+00, electrons 3.10e+10 cm^-3
  V+ 3.18e+17, V3+ 2.00e+17 cm^-3
  Mg0 1.03e+18, pairs 0.00e+00, total Mg 5.75e+18
Growth with H: EF 0.718 eV; Mg- 2.63e+19 cm^-3
  holes 6.82e+17, H+ 2.56e+19, electrons 1.73e+11 cm^-3
  V+ 5.71e+16, V3+ 1.16e+15 cm^-3
  Mg0 1.03e+18, pairs 7.90e+18, total Mg 3.52e+19
EF rise 0.192 eV; Mg- gain 5.57
Total Mg gain 6.13
  gain by EF alone 4.76
  gain by pairing alone 2.37
Vacancy-free gain: law 6.204, quadrature 6.215
V+ ratio 0.179; V3+ ratio 0.0058
Pressure exponent: formula 0.2429, numerical 0.2429
Bound H of 700: count 362.7, law 362.6
Cooled in H2 to 900 K: total H/Mg 0.9978
  then at 300 K: EF 0.521 eV, p 8.28e+10 cm^-3
Anneal at 1000 K, then 300 K:
  H2 1e-06 Torr: H/Mg 0.0142, p 3.37e+17 cm^-3
  H2 1e-03 Torr: H/Mg 0.3095, p 2.70e+17 cm^-3
  H2 1e+00 Torr: H/Mg 0.9304, p 4.99e+16 cm^-3
  H2 8e+02 Torr: H/Mg 0.9958, p 3.50e+11 cm^-3
After best anneal: EF 0.127 eV; ionized Mg 5.11e+17 cm^-3
  N_A 3.47e+19, N_D 1.75e+17, mass-action K 5.03e+15 cm^-3
  hole density by closed equation 3.37e+17 cm^-3
Grown without H, 300 K: p 1.34e+16 cm^-3
  its donor charge 3[V_N] 1.55e+18 cm^-3
Immobile donor instead of H, 300 K: p 3.12e+14 cm^-3
H escape time, 500 nm: 1.9e-02 s at 1000 K, 1.5e+12 s at 300 K
  (rough: D0 1e-3 cm2/s, barrier 0.7 eV; no surface barrier)
Mg/V_N diffusion length, 1200 s at 1000 K, 3 eV barrier: 0.30 nm
Total Mg gain if H+ energy -0.2/+0.2 eV: 19.42 / 2.41
Screening shifts: no H 0.034, with H 0.050 eV
  screened Mg-: 8.44e+18, 4.11e+19 cm^-3; gain 4.88
H wag modes (0.08 eV, two): weight x3.84, i.e. 0.151 eV
V_N-Mg pairs (0.7 eV): bound/free 1.24; p becomes 2.62e+17 cm^-3
Acceptor-level lowering 0.020 eV; p factor up to 2.13
Hole filling p/Nv: growth without H 0.0091, 300 K 0.0073
```
